# Plane-wave total energies and the choice of density in double counting, part 2

The aim is the plane-wave Kohn-Sham total energy per cell, and the choice of input or output density in its double counting. Units are bohr and Ha. The neutral cell has volume $\Omega$, $N=Z=\sum_IZ_I$ electrons and ions of valence charge $Z_I$ at $\boldsymbol\tau_I$. At each $\mathbf k$, of weight $w_{\mathbf k}$, the lowest $N/2$ bands $v$ hold two electrons each, below a gap. With $f(\mathbf r)=\sum_{\mathbf G}f(\mathbf G)e^{i\mathbf G\cdot\mathbf r}$ on $M$ grid points $\mathbf r_j$,

$$\langle f,g\rangle\equiv\frac\Omega M\sum_jf(\mathbf r_j)g(\mathbf r_j)=\Omega\sum_{\mathbf G}f^*(\mathbf G)g(\mathbf G).\tag{2}$$

$$\psi_{v\mathbf k}(\mathbf r)=\Omega^{-1/2}\sum_{\mathbf G}c_{v\mathbf k}(\mathbf G)e^{i(\mathbf k+\mathbf G)\cdot\mathbf r},\qquad n(\mathbf r)=2\sum_{v\mathbf k}w_{\mathbf k}|\psi_{v\mathbf k}(\mathbf r)|^2,\tag{3}$$

A prime omits $\mathbf G=0$; a tilde marks the Fourier transform over all space. The kinetic energy, and the nonlocal energy of a projector $\beta$ of strength $h$ at $\boldsymbol\tau$, are

$$T=2\sum_{v\mathbf k}w_{\mathbf k}\sum_{\mathbf G}\tfrac12|\mathbf k+\mathbf G|^2|c_{v\mathbf k}(\mathbf G)|^2.\tag{4}$$

$$E_{\rm nl}=2\sum_{v\mathbf k}w_{\mathbf k}\,h\Big|\sum_{\mathbf G}b^*_{\mathbf k}(\mathbf G)c_{v\mathbf k}(\mathbf G)\Big|^2,\qquad b_{\mathbf k}(\mathbf G)=\Omega^{-1/2}e^{-i(\mathbf k+\mathbf G)\cdot\boldsymbol\tau}\tilde\beta(|\mathbf k+\mathbf G|).\tag{5}$$

The local pseudopotential is $v_I=s_I-Z_I/r$, with $\alpha_I=\tilde s_I(0)$ and $E_\alpha=(N/\Omega)\sum_I\alpha_I$. With $1/r$ screened to $e^{-\kappa r}/r$, the Coulomb energies are

$$E_{\rm H}^\kappa=\frac\Omega2\sum_{\mathbf G}\frac{4\pi|n(\mathbf G)|^2}{G^2+\kappa^2}=\frac{2\pi N^2}{\Omega\kappa^2}+\frac\Omega2{\sum_{\mathbf G}}'\frac{4\pi|n(\mathbf G)|^2}{G^2+\kappa^2}.\tag{8}$$

$$E_{\rm loc}^\kappa=\frac N\Omega\sum_I\alpha_I-\frac{4\pi NZ}{\Omega\kappa^2}+{\sum_{\mathbf G}}'n^*(\mathbf G)\sum_Ie^{-i\mathbf G\cdot\boldsymbol\tau_I}\Big[\tilde s_I(G)-\frac{4\pi Z_I}{G^2+\kappa^2}\Big].\tag{9}$$

$$E^\kappa_{\rm ii}=\frac{2\pi Z^2}{\Omega\kappa^2}+\gamma+\frac\kappa2\sum_IZ_I^2+O(\kappa^2),\tag{12}$$

where $\gamma$ is the Ewald energy. As $\kappa\to0$ their sum tends to $E'_{\rm H}+E'_{\rm loc}+E_\alpha+\gamma$, with

$$E'_{\rm H}=\frac\Omega2{\sum_{\mathbf G}}'\frac{4\pi|n(\mathbf G)|^2}{G^2},\qquad E'_{\rm loc}=\Omega{\sum_{\mathbf G}}'n^*(\mathbf G)V_{\rm loc}(\mathbf G),\tag{10}$$

$V_{\rm loc}(\mathbf G)=\Omega^{-1}\sum_Ie^{-i\mathbf G\cdot\boldsymbol\tau_I}\tilde v_I(G)$ and $V_{\rm loc}(0)=0$. The transform of $\operatorname{erf}(\eta r)/r$ is $4\pi e^{-q^2/4\eta^2}/q^2$; that of $\operatorname{erfc}(\eta r)/r$ tends to $\pi/\eta^2$ at $q=0$. Also

$$\int e^{-ar^2}e^{-i\mathbf q\cdot\mathbf r}d^3r=\Big(\frac\pi a\Big)^{3/2}e^{-q^2/4a},\tag{15}$$

With $\varepsilon_{\rm xc}$ the exchange-correlation energy per electron and $v_{\rm xc}=\varepsilon_{\rm xc}+n\,d\varepsilon_{\rm xc}/dn$,

$$E_{\rm xc}[n]=\langle n,\varepsilon_{\rm xc}(n)\rangle=\Omega\sum_{\mathbf G}n^*(\mathbf G)\,\varepsilon_{\rm xc}(\mathbf G).\tag{18}$$

$E_{\rm Hxc}=E'_{\rm H}+E_{\rm xc}$ has derivative $V$ and symmetric kernel $K$, $\delta V=K\,\delta n$:

$$V[n]=V_{\rm H}[n]+v_{\rm xc}(n),\qquad V_{\rm H}(\mathbf G)=\frac{4\pi n(\mathbf G)}{G^2}\ (\mathbf G\neq0),\qquad V_{\rm H}(0)=0.\tag{19}$$

$$K\delta n=V_{\rm H}[\delta n]+f_{\rm xc}(n)\,\delta n,\qquad f_{\rm xc}=\frac{dv_{\rm xc}}{dn}.\tag{20}$$

Also $\langle V_{\rm H}[n],n\rangle=2E'_{\rm H}[n]$.

### The direct form and the Hamiltonian

Collecting the terms, with $E_{\rm fix}=E_\alpha+\gamma$ for the part that does not depend on the orbitals,

$$E_{\rm dir}[\{c\}]=T+E_{\rm nl}+E'_{\rm loc}[n]+E'_{\rm H}[n]+E_{\rm xc}[n]+E_{\rm fix}.\tag{21}$$

This is the direct form. The ground-state energy $E_0$ of the model is its minimum over orthonormal coefficient sets in the fixed basis, and $n_0$ is the minimizing density.

The link between grid and basis is one identity. For any real grid function $U$, insert (3) in the bracket. The factors $e^{\pm i\mathbf k\cdot\mathbf r}$ cancel, the factor $\Omega$ cancels the normalization, and the grid sum $M^{-1}\sum_jU(\mathbf r_j)e^{-i(\mathbf G-\mathbf G')\cdot\mathbf r_j}$ is the grid coefficient $U(\mathbf G-\mathbf G')$:

$$\langle U,\psi_m^*\psi_{m'}\rangle=\sum_{\mathbf G\mathbf G'}c_m^*(\mathbf G)\,U(\mathbf G-\mathbf G')\,c_{m'}(\mathbf G')\equiv U_{mm'}.\tag{22}$$

Now vary $c^*_{v\mathbf k}(\mathbf G)$. The density-dependent terms change by $\langle V_{\rm loc}+V[n],\delta n\rangle$, and by (3) and (22) their derivative is $2w_{\mathbf k}\sum_{\mathbf G'}(V_{\rm loc}+V)(\mathbf G-\mathbf G')c_{v\mathbf k}(\mathbf G')$. Equations (4) and (5) are quadratic forms and give $2w_{\mathbf k}$ times their matrices acting on $c$. Orthonormality adds a Hermitian matrix of multipliers, so stationarity reads $Hc_v=\sum_{v'}\Lambda_{v'v}c_{v'}$. A unitary mixing of the occupied orbitals at one $\mathbf k$ leaves $n$, $T$ and $E_{\rm nl}$ unchanged, because each is a sum over $v$ of a quadratic form, and the mixing can be chosen to diagonalize $\Lambda$. The result is $Hc_v=\epsilon_vc_v$ with

$$H_{\mathbf G\mathbf G'}=\tfrac12|\mathbf k+\mathbf G|^2\delta_{\mathbf G\mathbf G'}+V_{\rm loc}(\mathbf G-\mathbf G')+V(\mathbf G-\mathbf G')+h\,b_{\mathbf k}(\mathbf G)b^*_{\mathbf k}(\mathbf G').\tag{23}$$

The zero of the eigenvalues is set by $V_{\rm loc}(0)=V_{\rm H}(0)=0$, with the average of $v_{\rm xc}$ kept.

### The eigenvalue-sum form

Build (23) with any real potential $V_{\rm in}$ in place of $V$, diagonalize, and call the density of the occupied eigenvectors $n_{\rm out}$. Multiply $Hc_v=\epsilon_vc_v$ by $c_v^\dagger$ and sum with weights $2w_{\mathbf k}$. The four terms of (23) give, by (4), (22), (22) and (5),

$$B\equiv2\sum_{v\mathbf k}w_{\mathbf k}\epsilon_{v\mathbf k}=T+E_{\rm nl}+E'_{\rm loc}[n_{\rm out}]+\langle V_{\rm in},n_{\rm out}\rangle.\tag{24}$$

No self-consistency was assumed. Solving (24) for $T+E_{\rm nl}+E'_{\rm loc}$ and substituting in (21),

$$E_{\rm dir}[\{c_{\rm out}\}]=B-\langle V_{\rm in},n_{\rm out}\rangle+E_{\rm Hxc}[n_{\rm out}]+E_{\rm fix}.\tag{25}$$

At self-consistency $V_{\rm in}=V[n_0]$ and $n_{\rm out}=n_0$. Then $-\langle V_{\rm H},n_0\rangle+E'_{\rm H}=-2E'_{\rm H}+E'_{\rm H}=-E'_{\rm H}$, and the exchange-correlation pieces combine by (2) and (18):

$$E_0=B-E'_{\rm H}[n]+\Omega\sum_{\mathbf G}n^*(\mathbf G)\big[\varepsilon_{\rm xc}(\mathbf G)-v_{\rm xc}(\mathbf G)\big]+E_\alpha+\gamma,\qquad n=n_0.\tag{26}$$

This is the eigenvalue-sum form. The band sum counts the Hartree energy twice and carries $v_{\rm xc}$ where the energy needs $\varepsilon_{\rm xc}$, and the two middle terms undo this. If a constant $u$ is added to $V_{\rm in}$, every eigenvalue rises by $u$, so $B$ and $\langle V_{\rm in},n_{\rm out}\rangle$ both rise by $Nu$ and (25) is unchanged. If instead $\sum_I\alpha_I/\Omega$ is placed in $V_{\rm loc}(0)$, then $B$ rises by $E_\alpha$ with nothing to cancel it, and $E_\alpha$ must not be added a second time.

### The model crystal at self-consistency

The example is a model crystal with round parameters. The orthorhombic cell is $5\times5.5\times8$ bohr, $\Omega=220$ bohr$^3$, with two ions of $Z_I=1$ at $(0.5,0.5,0.5)$ and $(2.0,1.5,3.5)$ bohr and $N=2$. The local potential is $v_I=-Z_I\operatorname{erf}(r/\sqrt2r_I)/r+C_Ie^{-r^2/2r_I^2}$, with $r_1=0.8$ bohr, $C_1=-0.5$ Ha, $r_2=0.6$ bohr and $C_2=-1.0$ Ha. Setting $\eta=1/(\sqrt2r_I)$ in the erf and erfc transforms and $a=1/(2r_I^2)$ in (15),

$$\tilde v_I(q)=e^{-q^2r_I^2/2}\Big[-\frac{4\pi Z_I}{q^2}+C_I(2\pi)^{3/2}r_I^3\Big],\qquad\alpha_I=2\pi Z_Ir_I^2+C_I(2\pi)^{3/2}r_I^3.\tag{27}$$

Ion 1 carries the normalized projector $\beta=\pi^{-3/4}r_p^{-3/2}e^{-r^2/2r_p^2}$ with $r_p=0.7$ bohr and $h=0.5$ Ha, and (15) gives $\tilde\beta=(2\pi)^{3/2}\pi^{-3/4}r_p^{3/2}e^{-q^2r_p^2/2}$. The functional is Slater exchange with Vosko-Wilk-Nusair correlation. The cutoff is 6 Ha, with 155 plane waves per point and a $13\times15\times19$ grid. The shifted $2\times2\times2$ mesh is reduced to four points of weight 0.25: the potentials and the projector are real, so $\psi^*_{\mathbf k}$ is an eigenstate at $-\mathbf k$ with the same eigenvalue and density. Convergence in cutoff and mesh was not examined. The digits below serve to check identities within this fixed basis and say nothing finer about the infinite-basis model.

Equation (27) gives $\alpha_1=4.021239-4.031900=-0.010662$ and $\alpha_2=2.261947-3.401916=-1.139969$ Ha bohr$^3$, up to rounding in the last digit, so $E_\alpha=2(-1.150631)/220=-0.010460$ Ha. The direct form (21), in the order of its terms, is

$$0.435733+0.046192-0.433855+0.122318-0.453562-0.010460-0.559158=-0.852792\ \text{Ha},$$

or $-23.206$ eV. The four occupied eigenvalues sum to $-0.596389$ Ha, so $B=2\times0.25\times(-0.596389)=-0.298195$ Ha, and the gap on the mesh is 0.164 Ha. This gap refers to the four points only. Elsewhere in the zone the lowest two bands overlap in energy, so the model is not an insulator in the full zone, and its energies belong to the fixed filling of these four points. The trace (24) reproduces $B$ as $0.435733+0.046192-0.433855+2(0.122318)-0.590902$, the last number being $\langle v_{\rm xc},n_0\rangle$. The form (26) is $-0.298195-0.122318+0.137340-0.010460-0.559158$, which equals the direct total to the rounding of its terms.

The electrostatic part is tested by two routes that do not delete any $\mathbf G=0$ term. For electron clouds that are Gaussians of widths 1.2 and 1.0 bohr centred on the ions, each pseudo-atom is neutral and spherical, all pair interactions are short-ranged, and a real-space sum gives $-0.952665590$ Ha, the same as $E'_{\rm H}+E'_{\rm loc}+E_{\rm fix}$ to the asserted $10^{-9}$ Ha. For $n_0$, the screened energies (8) and (9) with their $\mathbf G=0$ terms are added to a direct sum over ions at five values of $\kappa$ from 0.10 to 0.26 bohr$^{-1}$. The linear term of (12) is removed, and a polynomial in $\kappa^2$ extrapolates to $-0.881155$ Ha, in agreement with $0.122318-0.433855-0.010460-0.559158$. At $\kappa=0.10$ bohr$^{-1}$ the piece $2\pi N^2/\Omega\kappa^2$ that must cancel is 11.42 Ha.

## Part II. Input and output densities in the double counting

### Symbols and results taken from Part I

The bracket is $\langle f,g\rangle=(\Omega/M)\sum_jf(\mathbf r_j)g(\mathbf r_j)$. The grid function $E_{\rm Hxc}[n]=E'_{\rm H}+E_{\rm xc}$ has the exact first derivative $V[n]=V_{\rm H}[n]+v_{\rm xc}(n)$ and the symmetric second derivative $K$, acting as $K\delta n=V_{\rm H}[\delta n]+f_{\rm xc}\delta n$. The matrix element of a grid function $U$ between two orbitals is $U_{mm'}=\langle U,\psi_m^*\psi_{m'}\rangle$, equation (22). The Hamiltonian built with $V_{\rm in}$ has the occupied band sum $B$ and returns the density $n_{\rm out}$. The constant $E_{\rm fix}=E_\alpha+\gamma$ does not depend on the electrons. The direct energy of the output orbitals is exactly $B-\langle V_{\rm in},n_{\rm out}\rangle+E_{\rm Hxc}[n_{\rm out}]+E_{\rm fix}$, equation (25). The minimum of the direct energy is $E_0$, reached at $n_0$, and $V_0=V[n_0]$. Basis, grid, k points and occupations stay fixed, and the gap stays open.

### The family of estimates

Let $n_{\rm in}$ be any positive grid density holding $N$ electrons, and $V_{\rm in}=V[n_{\rm in}]$. It need not come from orbitals. The correction to $B$ has three slots, the density that builds the subtracted potential, the density that this potential multiplies, and the density in the added energy:

$$E[a,b,c]=B-\langle V[n_a],n_b\rangle+E_{\rm Hxc}[n_c]+E_{\rm fix},\qquad a,b,c\in\{{\rm in},{\rm out}\}.\tag{28}$$

All eight members equal $E_0$ at self-consistency. By (25), $E[{\rm in,out,out}]$ is the direct energy of the output orbitals and is written $E_{\rm KS}$. The member $E[{\rm in,in,in}]$ is the Harris-Foulkes energy $E_{\rm HF}$. It is what (26) gives when evaluated with $n=n_{\rm in}$, since the algebra leading from (25) to (26) needs only that one density fill all three slots. The same formula with $n=n_{\rm out}$ gives $E[{\rm out,out,out}]$, the all-output form. Subtracting two members of (28) gives the exact relation

$$E[{\rm out,out,out}]-E_{\rm KS}=\langle V_{\rm in}-V[n_{\rm out}],\,n_{\rm out}\rangle.\tag{29}$$

The right side is linear in the mismatch of the potentials and is weighted by the whole density. The band sum contains $V_{\rm in}$, and the all-output form subtracts a different potential.

### Response of the band sum and of the output density

Let the input potential depend smoothly on a parameter $s$. For a normalized eigenvector, differentiating $\epsilon=c^\dagger Hc$ gives $\dot\epsilon=c^\dagger\dot Hc+\epsilon(\dot c^\dagger c+c^\dagger\dot c)$, and the bracket is the derivative of $c^\dagger c=1$, which is zero. Only $V_{\rm in}$ in $H$ depends on $s$, so summing over occupied states with (22) gives the Hellmann-Feynman relation, valid at every $s$ and not only at self-consistency:

$$\frac{dB}{ds}=\Big\langle n_{\rm out}(s),\frac{dV_{\rm in}}{ds}\Big\rangle.\tag{30}$$

Crossings among occupied bands do no harm, because the sum over them is the trace of $H$ over the occupied subspace, which is smooth while the gap is open.

For the density, first-order perturbation theory in the finite basis gives $\delta\psi_v=\sum_{m\ne v}\psi_m\,\delta V_{mv}/(\epsilon_v-\epsilon_m)$, and $\delta n=2\sum w\,(\psi_v^*\delta\psi_v+{\rm c.c.})$. A pair of occupied states $v,v'$ appears twice. The term from $\delta\psi_v$ is $A=\psi_v^*\psi_{v'}\delta V_{v'v}/(\epsilon_v-\epsilon_{v'})$. The term from $\delta\psi_{v'}$ is $\psi_{v'}^*\psi_v\delta V_{vv'}/(\epsilon_{v'}-\epsilon_v)=-A^*$. Their real parts cancel, as they must, because mixing occupied states does not change $n$. For a degenerate pair the denominators vanish, and the two terms are left out from the start for the same reason. Only empty states $e$ remain:

$$(\chi_0\,\delta V)(\mathbf r)=4\sum_{\mathbf k}w_{\mathbf k}\sum_{v,e}{\rm Re}\Big[\psi_v^*(\mathbf r)\psi_e(\mathbf r)\frac{\delta V_{ev}}{\epsilon_v-\epsilon_e}\Big].\tag{31}$$

Taking the bracket with a real $U$ gives $\langle U,\chi_0\delta V\rangle=4\sum w\,{\rm Re}[U_{ve}\delta V_{ev}]/(\epsilon_v-\epsilon_e)$. This is symmetric in $U$ and $\delta V$, since both are Hermitian matrices and ${\rm Re}[U_{ve}\delta V_{ev}]={\rm Re}[U_{ev}^*\delta V_{ev}]$. For $U=\delta V$ the numerator is $|\delta V_{ev}|^2$ and the denominator is negative, so $\chi_0$ is negative semidefinite. For constant $U$, orthogonality gives $U_{ve}=0$, so the response carries no net charge.

Now set $n_{\rm in}=n_0+s\,\delta_{\rm in}$ with $\langle1,\delta_{\rm in}\rangle=0$. To first order $V_{\rm in}=V_0+sK\delta_{\rm in}$ and $n_{\rm out}=n_0+s\,\delta_{\rm out}$, with $K$ and $\chi_0$ evaluated at self-consistency and

$$\delta_{\rm out}=\chi_0K\delta_{\rm in},\qquad\Delta\equiv\delta_{\rm out}-\delta_{\rm in}=(\chi_0K-1)\,\delta_{\rm in}.\tag{32}$$

### First order: which members are stationary

Differentiate (28) at $s=0$. The band sum gives $\langle n_0,K\delta_{\rm in}\rangle$ by (30). The product rule on the second term gives $-\langle K\delta_a,n_0\rangle-\langle V_0,\delta_b\rangle$. The third term gives $\langle V_0,\delta_c\rangle$ by the definition of $V$. Together,

$$\frac{dE[a,b,c]}{ds}\Big|_0=\langle n_0,K(\delta_{\rm in}-\delta_a)\rangle+\langle V_0,\delta_c-\delta_b\rangle.\tag{33}$$

The first bracket is zero for $a={\rm in}$. For $a={\rm out}$ it is $X=-\langle Kn_0,\Delta\rangle$, by the symmetry of $K$. The second bracket is zero for $b=c$, equals $Y=\langle V_0,\Delta\rangle$ for $b={\rm in}$, $c={\rm out}$, and equals $-Y$ for the reverse. Writing out $Kn_0$ from (20) and $V_0$ from (19),

$$X=-\langle V_{\rm H}[n_0]+n_0f_{\rm xc},\Delta\rangle,\qquad Y=\langle V_{\rm H}[n_0]+v_{\rm xc},\Delta\rangle.\tag{34}$$

The eight slopes are $0$ for (in,in,in) and (in,out,out), $+Y$ for (in,in,out), $-Y$ for (in,out,in), $X$ for (out,in,in) and (out,out,out), $X+Y$ for (out,in,out), and $X-Y$ for (out,out,in). The rule has two parts with separate reasons. The subtracted potential must be the one that went into the Hamiltonian, $a={\rm in}$, so that its change cancels the change of $B$. The density that multiplies it must be the one in the added energy, $b=c$, so that $-\langle V_{\rm in},n\rangle+E_{\rm Hxc}[n]$ is stationary in $n$.

It remains to show that the other six do not vanish in general. Provided $\chi_0K$ has no eigenvalue equal to one, which is shown below to hold at a minimum with positive definite second derivative, $\chi_0K-1$ is invertible on functions of zero mean, and $\Delta$ can be any such function. A bracket $\langle g,\Delta\rangle$ vanishes for all of them only if $g$ is constant. The functions $g$ are $V_{\rm H}+n_0f_{\rm xc}$ for $X$, $V_0$ for $Y$, $v_{\rm xc}-n_0f_{\rm xc}$ for $X+Y$, and $2V_{\rm H}+v_{\rm xc}+n_0f_{\rm xc}$ for $X-Y$. All four are constant when $n_0$ is uniform, so in jellium every member is stationary, and in a nearly uniform density the slopes are of the order of the inhomogeneity. The slopes also vanish for a perturbation that belongs to a nontrivial representation of the crystal symmetry, because each $g$ is fully symmetric and $\chi_0K$ preserves the representation when the grid and the k points respect the symmetry. This exception does not help a self-consistency cycle started from a symmetric density, where the error is itself fully symmetric.

The member (out,in,out) needs a separate remark, because its Hartree part cancels in $X+Y$:

$$X+Y=\langle v_{\rm xc}-n_0f_{\rm xc},\Delta\rangle.\tag{35}$$

The cancellation holds to all orders, since $\langle V_{\rm H}[n_{\rm out}],n_{\rm in}\rangle=\langle V_{\rm H}[n_{\rm in}],n_{\rm out}\rangle$ makes the Hartree part of this member identical to that of $E_{\rm KS}$. A pure Hartree calculation cannot tell the two apart. Exchange does. With $v_{\rm x}=-(3n/\pi)^{1/3}$, the derivative is $f_{\rm x}=v_{\rm x}/3n$, and $v_{\rm x}-nf_{\rm x}=\tfrac23v_{\rm x}$ varies wherever $n_0$ does.

The derivation of (33) used nothing about $n_b=n_c$ except that it approaches $n_0$ linearly in $s$. Any common density $n$ in those two slots gives a stationary energy, and $V_{\rm in}$ may be any potential near $V_0$, for instance one obtained by mixing potentials: the first-order change is $\langle n_0,\delta V\rangle-\langle\delta V,n_0\rangle-\langle V_0,\delta n\rangle+\langle V_0,\delta n\rangle=0$.

The direct and eigenvalue-sum forms agree at self-consistency, and of the eight choices of density only (in,in,in) and (in,out,out) are stationary there in general. It remains to find the second-order errors of these two, to settle which of them is a bound, and to test the results on the model crystal away from self-consistency.
